# Rank-one and rank-two relaxation of a dipole hopping among tetrahedral directions

## Problem

A dipole can point from the centre of a regular tetrahedron towards any one of its four corners. The four orientations have equal energy. From any orientation the dipole jumps to each of the other three with the same rate \(k\). The jumps take a negligible time, and each is independent of the earlier ones. With \(\mathbf n(t)\) the unit vector along the dipole, define

\[
C_l(t)=\langle P_l(\mathbf n(0)\cdot\mathbf n(t))\rangle ,\qquad
P_1(c)=c,\quad P_2(c)=\tfrac12(3c^2-1).
\]

The rank-one correlation \(C_1\) governs the linear dielectric response. The rank-two correlation \(C_2\) governs probes that depend quadratically on \(\mathbf n\), and so do not distinguish \(\mathbf n\) from \(-\mathbf n\). The response to stress is treated here as such a probe. At what rates do \(C_1\) and \(C_2\) decay?

## A tempting solution

The dipole leaves its orientation at the total rate \(k+k+k=3k\). Once it has left, it has forgotten where it pointed, so \(C_1(t)=e^{-3kt}\). For rotational relaxation the rate of rank \(l\) is proportional to \(l(l+1)\), which is 2 for rank one and 6 for rank two. Rank two is therefore three times faster, and \(C_2(t)=e^{-9kt}\).

Both results are wrong, for different reasons.

## Where it fails

**The first fault is the claim that a jump erases the memory.** Put the corners at

\[
\mathbf n_1=\tfrac{(1,1,1)}{\sqrt3},\;
\mathbf n_2=\tfrac{(1,-1,-1)}{\sqrt3},\;
\mathbf n_3=\tfrac{(-1,1,-1)}{\sqrt3},\;
\mathbf n_4=\tfrac{(-1,-1,1)}{\sqrt3}.
\]

Each Cartesian component sums to zero, and the product of two different vectors is, for example, \(\mathbf n_1\cdot\mathbf n_2=(1-1-1)/3\). Hence

\[
\sum_i\mathbf n_i=0,\qquad \mathbf n_i\cdot\mathbf n_j=-\tfrac13\quad(i\ne j).
\]

After one jump the cosine with the old direction is \(-1/3\), not zero. The dipole has partly reversed, and this lowers the correlation by more than forgetting would. In a short time \(t\) a jump occurs with probability \(3kt\), and it changes the cosine from \(1\) to \(-1/3\), a drop of \(4/3\). Thus

\[
C_1(t)\simeq 1-3kt\cdot\tfrac43=1-4kt .
\]

The initial slope already excludes \(3k\).

**The second fault is the use of \(l(l+1)\), which belongs to small steps.** To see this, let a direction \(\mathbf n\) turn through a fixed angle \(\epsilon\) about a random azimuth \(\varphi\), giving \(\mathbf n'\). For a fixed unit vector \(\mathbf a\) with \(\mathbf a\cdot\mathbf n=c\),

\[
\mathbf a\cdot\mathbf n'=c\cos\epsilon+\sqrt{1-c^2}\,\sin\epsilon\cos\varphi .
\]

Averaging over \(\varphi\), with \(\overline{\cos\varphi}=0\) and \(\overline{\cos^2\varphi}=1/2\), gives \(\overline{P_1(\mathbf a\cdot\mathbf n')}=c\cos\epsilon\) and

\[
\overline{P_2(\mathbf a\cdot\mathbf n')}
=\tfrac32\Big[c^2\cos^2\epsilon+\tfrac12(1-c^2)\sin^2\epsilon\Big]-\tfrac12 .
\]

The coefficient of \(c^2\) is \(\tfrac32(\cos^2\epsilon-\tfrac12\sin^2\epsilon)=\tfrac32P_2(\cos\epsilon)\). The remainder is \(\tfrac34\sin^2\epsilon-\tfrac12=-\tfrac12P_2(\cos\epsilon)\). Together they make \(P_2(\cos\epsilon)\,P_2(c)\). For both ranks a step therefore multiplies the mean by \(P_l(\cos\epsilon)\). If steps occur at rate \(\Gamma\), the decay rate is

\[
\lambda_l=\Gamma\,[1-P_l(\cos\epsilon)] .
\]

For small \(\epsilon\), \(1-P_1\simeq\epsilon^2/2\) and \(1-P_2=\tfrac32\sin^2\epsilon\simeq 3\epsilon^2/2\). With the diffusion constant \(D=\Gamma\epsilon^2/4\) these are the familiar rates \(2D\) and \(6D\), in the ratio three. The ratio comes from the expansion in \(\epsilon\). A tetrahedral jump turns the dipole through about \(109^\circ\), where no such expansion applies.

## Right solution

Let \(p_i(t)\) be the probability of orientation \(i\). It gains from the other three orientations and loses to them:

\[
\frac{dp_i}{dt}=k\sum_{j\ne i}(p_j-p_i)
=k\sum_{j\neq i}p_j-3kp_i .
\]

Since the probabilities sum to one, \(\sum_{j\ne i}p_j=1-p_i\), and

\[
\frac{dp_i}{dt}=k(1-p_i)-3kp_i=k-4kp_i .
\]

Three units of \(4k\) come from leaving. The fourth comes from the gain term: the more probability sits in orientation \(i\), the less there is elsewhere to flow back.

Now take any quantity that has the value \(f_i\) in orientation \(i\), with \(\sum_if_i=0\). Its mean \(\langle f\rangle=\sum_if_ip_i\) obeys

\[
\frac{d\langle f\rangle}{dt}=k\sum_if_i-4k\sum_if_ip_i=-4k\langle f\rangle .
\]

Every such quantity decays as \(e^{-4kt}\). What remains is to show that the rank-one and rank-two quantities sum to zero over the four orientations.

For rank one the quantities are the components of \(\mathbf n_i\), and \(\sum_i\mathbf n_i=0\) was shown above. For rank two they are the components of

\[
Q_i^{\alpha\beta}=n_i^\alpha n_i^\beta-\tfrac13\delta^{\alpha\beta}.
\]

In the chosen axes each diagonal product is \(n_i^\alpha n_i^\alpha=1/3\), so the diagonal components of \(Q_i\) vanish one by one. The off-diagonal product \(n_i^xn_i^y\) takes the values \(\tfrac13(1,-1,-1,1)\), whose sum is zero, and the other two products behave in the same way. Hence \(\sum_iQ_i=0\). This is a statement about a tensor, so it holds in any axes.

If the dipole starts in orientation \(m\), then \(P_1(\mathbf n_m\cdot\mathbf n_i)\) is a component of \(\mathbf n_i\) along \(\mathbf n_m\), while

\[
P_2(\mathbf n_m\cdot\mathbf n_i)=\tfrac32\sum_{\alpha\beta}n_m^\alpha Q_i^{\alpha\beta}n_m^\beta
\]

is a combination of rank-two components. Both means begin at 1 and decay at \(4k\). The result is the same for each \(m\), so it survives averaging over any starting distribution:

\[
\boxed{C_1(t)=C_2(t)=e^{-4kt}}
\]

The common relaxation time is \(\tau=1/(4k)\), shorter than the mean stay \(1/(3k)\) in one orientation.

The same answer follows from counting jumps. Because the four vectors sum to zero, the three possible targets of a jump from \(\mathbf n_i\) have the average \(-\mathbf n_i/3\). Each jump thus multiplies the mean cosine by \(-1/3\). The number of jumps \(N\) in time \(t\) has a Poisson distribution of mean \(3kt\), so

\[
C_1=\sum_{N=0}^{\infty}e^{-3kt}\frac{(3kt)^N}{N!}\Big(-\frac13\Big)^N
=e^{-3kt}e^{-kt}=e^{-4kt}.
\]

The factor \(e^{-3kt}\) of the tempting solution is the term \(N=0\), the chance of not having jumped at all. For rank two, \(\sum_iQ_i=0\) gives the average \(-Q_i/3\) over the targets, and the sum is unchanged.

## Why the two ranks coincide

The cosine \(\mathbf n(0)\cdot\mathbf n(t)\) can be only \(1\) or \(-1/3\). At these two values

\[
P_2(1)=1=P_1(1),\qquad
P_2(-\tfrac13)=\tfrac12\Big(\tfrac39-1\Big)=-\tfrac13=P_1(-\tfrac13).
\]

The two polynomials cannot be told apart on a tetrahedron. If \(S(t)\) is the probability of being in the starting orientation at time \(t\), averaged over starts, then

\[
C_1=C_2=S-\tfrac13(1-S)=\tfrac13(4S-1).
\]

This step uses no rate equation. The equality \(C_1=C_2\) therefore survives unequal rates, and even jumps with memory, as long as the four directions stay tetrahedral. The value \(4k\) and the single exponential are what the equal, memoryless rates supply.

In components, \(xy=z/\sqrt3\) on all four sites, and likewise \(yz=x/\sqrt3\) and \(zx=y/\sqrt3\). The other two rank-two functions, \(x^2-y^2\) and \(3z^2-1\), vanish there. The rank-two functions that survive are the rank-one functions again. One consequence concerns stress. If its coupling to the dipole is linear in \(Q_i\), stress along a cube axis leaves the four energies equal and produces no net reorientation, whereas stress along one of the \(\mathbf n_i\) separates that orientation from the rest.

The coincidence ends at rank three. With \(P_3(c)=\tfrac12(5c^3-3c)\), \(P_3(-\tfrac13)=\tfrac12(-\tfrac5{27}+1)=\tfrac{11}{27}\). The rate equation with \(p_i(0)=1\) gives \(S=\tfrac14+\tfrac34e^{-4kt}\), so

\[
C_3=S+\tfrac{11}{27}(1-S)=\tfrac{11}{27}+\tfrac{16}{27}S
=\tfrac59+\tfrac49e^{-4kt}.
\]

The decaying part still has the rate \(4k\), but a constant \(5/9\) remains. The rank-three function \(xyz\) has the same value on all four sites, so hopping cannot relax it.

## What a dielectric measurement sees

Apply a weak field \(E\) along a unit vector \(\mathbf e\). Let \(\mu\) be the dipole moment, \(T\) the temperature, \(u=\mu E/k_BT\ll1\) and \(c_i=\mathbf e\cdot\mathbf n_i\). The energy of orientation \(i\) is \(-uc_i\) in units of \(k_BT\). Assume that the barrier top shifts by the mean of the two end energies. The rate from \(i\) to \(j\) is then \(k\,e^{u(c_j-c_i)/2}\simeq k[1+\tfrac u2(c_j-c_i)]\). Write \(p_j=\tfrac14+\delta_j\) and keep first order in \(u\). Gain and loss each contribute \(\tfrac14\cdot\tfrac u2(c_j-c_i)\), so

\[
\frac{d\delta_j}{dt}=-4k\delta_j+\frac{ku}{4}\sum_i(c_j-c_i)=-4k\delta_j+kuc_j ,
\]

because \(\sum_ic_i=0\). Multiply by \(c_j\) and sum. From \(\sum_iQ_i=0\) one has \(\sum_jc_j^2=4/3\), so the mean projection \(m=\sum_jc_j\delta_j\) obeys \(dm/dt=-4km+\tfrac43ku\). For a field varying as \(e^{i\omega t}\),

\[
m=\frac{u}{3}\,\frac{1}{1+i\omega\tau},\qquad \tau=\frac1{4k}.
\]

This is a single Debye term. Its loss is proportional to \(\omega\tau/(1+\omega^2\tau^2)\), which peaks at \(\omega=4k\). Rotational diffusion gives the same shape, because its rank-one correlation is also a single exponential. The dielectric spectrum alone does not separate the two motions; a rank-two measurement at the same temperature does, since the ratio of the two times is one here and three for diffusion.

A ratio of one does not prove tetrahedral hopping, however. If every jump landed on a completely random direction, the mean of each \(P_l\) with \(l\ge1\) after a jump would be zero, and all ranks would decay at the jump rate. The plateau of \(C_3\) distinguishes the two cases.

## A static field splits the rate

In a static field the three decaying modes no longer share one rate. The splitting is of first order in \(u\), but the linear response above does not contain it, because there it would multiply deviations \(\delta_j\) that are already of first order. Take the field along \(\mathbf n_1\). The energies are \(-u\) for orientation 1 and \(+u/3\) for the others. With the same rule for the barrier, each rate out of 1 is \(ke^{-2u/3}\), each rate into 1 is \(ke^{2u/3}\), and rates among 2, 3 and 4 stay \(k\). Then

\[
\frac{dp_1}{dt}=ke^{2u/3}(1-p_1)-3ke^{-2u/3}p_1,
\]

which relaxes at

\[
\lambda_A=k\big(e^{2u/3}+3e^{-2u/3}\big)\simeq4k\Big(1-\frac u3\Big).
\]

For the difference \(p_2-p_3\), the gains from 1 and 4 cancel. The exchange between 2 and 3 contributes \(2k\), the loss to 4 contributes \(k\), and the loss to 1 contributes \(ke^{2u/3}\):

\[
\lambda_B=k\big(3+e^{2u/3}\big)\simeq4k\Big(1+\frac u6\Big).
\]

The differences among 2, 3 and 4 supply two independent modes with this rate. At \(u=0\) all three rates return to \(4k\). The size of the splitting depends on the rule for the barrier. If the barrier top did not shift at all, each rate out of \(i\) would be \(ke^{-uc_i}\), giving \(\lambda_A\simeq4k(1-2u/3)\) and \(\lambda_B\simeq4k(1+u/3)\), twice the shifts above.

## Worked example: a vacancy beside chlorine in zinc sulfide

In cubic zinc sulfide a chlorine atom on a sulfur site has four zinc neighbours in tetrahedral directions. If one of them is missing, the vacancy and the chlorine form a dipole. In units of a quarter of the lattice constant the four zinc sites are \((1,1,1)\), \((1,-1,-1)\), \((-1,1,-1)\) and \((-1,-1,1)\). Any two differ by a vector such as \((0,2,2)\), which joins nearest neighbours of the zinc sublattice. One vacancy jump therefore connects any pair, and the symmetry about the chlorine makes the rates equal.

Take rough round values: barrier 1 eV, attempt frequency \(10^{13}\ \mathrm{s^{-1}}\), temperature 400 K, for which \(k_BT=0.03447\) eV. Then

\[
k=10^{13}\,e^{-1/0.03447}\ \mathrm{s^{-1}}\approx2.5\ \mathrm{s^{-1}},\qquad 4k\approx10.1\ \mathrm{s^{-1}} .
\]

The mean stay is \(1/(3k)\approx133\) ms and the relaxation time of both ranks is \(1/(4k)\approx99\) ms. The loss peak lies at \(4k/2\pi\approx1.6\) Hz. After 100 ms, \(C_1=C_2=0.366\), while \(C_3=0.718\) is on its way to \(5/9\). Diffusion with the same rank-one time would give a rank-two time of 33 ms.

The vacancy carries the formal charge \(-2e\) and the chlorine stays fixed, so the part of the moment that turns is \(2e\) times the bond length. A rounded lattice constant of 0.54 nm gives a bond length of \(0.54\sqrt3/4=0.2338\) nm, and \(\mu=2\times0.2338=0.468\ e\,\mathrm{nm}\). It points from the vacancy to the chlorine, and the reversed set of directions is again a tetrahedron. For \(N=10^{18}\ \mathrm{cm^{-3}}=10^{-3}\ \mathrm{nm^{-3}}\) pairs the polarization is \(N\mu m\). With \(m=u/3\) and \(e/\epsilon_0=18.1\) V nm, the step in relative permittivity is

\[
\Delta\varepsilon=\frac{N\mu^2}{3\epsilon_0k_BT}
=\frac{10^{-3}\times0.468^2\times18.1}{3\times0.03447}\approx0.038 .
\]

Here the work done on the vacancy is taken as its charge times the macroscopic field times its displacement; changes of screening close to the chlorine are left out.

**Comparison with the real material.** Pairs of a zinc vacancy and a donor are known defects of zinc sulfide, but the barrier used here is a rough value, and the relaxation time depends on it exponentially. Raising it by 0.1 eV multiplies the time at 400 K by 18. At 300 K the unchanged barrier gives about 1600 s, so at room temperature the dipoles would be nearly frozen on the scale of a 1 Hz measurement. Hexagonal stacking in a real crystal makes the site along the hexagonal axis different from the other three. If the barriers between that site and the others differed by 0.1 eV from the rest, the rates of those jumps would change by the same factor of 18 at 400 K. The decay would then no longer be a single exponential at \(4k\), although \(C_1=C_2\) would persist while the angles remain tetrahedral.

Other neglected effects are smaller for these numbers. A probe field of 0.01 MV/cm gives \(u=0.014\) and moves the rates by less than 0.5%. A single charge \(e\) at the typical distance of 6.2 nm, screened by a relative permittivity of 8.3, produces 0.045 MV/cm and \(u=0.061\). The formula for \(\lambda_A\) then gives \(3.92k\), and \(4.08k\) for the reversed field, a shift of about 2%. These are also the extreme rates found in a numerical scan over field directions. This is the effect of one charge only. For single charges at random positions, as numerous as the pairs, the median of the summed field is about twice as large, and the shift grows nearly in proportion. Each pair itself has the net charge \(-e\), so compensating charges must be present too. If they are single charges and equally numerous, the total density doubles and the median field rises by a further factor \(2^{2/3}\approx1.6\). The typical shift is then about 7%, and the field distribution has a long tail: about a tenth of the pairs have \(u>0.5\) and about 3% have \(u>1\), where the weak-field formulas fail. All these shifts use the mean-energy rule for the barrier, which corresponds to a zinc atom crossing at the midpoint of the two sites. That point is only 0.135 nm from the chlorine, so the real path must bend. For a path through the empty site \((2,0,0)\), for example, the barrier top does not shift in the point-charge picture and the first-order shifts double.

Tunnelling of the zinc atom, estimated for a cosine barrier 1 eV high and 0.38 nm long, raises \(k\) by 0.3%. That barrier implies a vibration frequency of only \(2.3\times10^{12}\ \mathrm{s^{-1}}\); with \(10^{13}\ \mathrm{s^{-1}}\) at the barrier top the correction would be about 6%. Escape of the vacancy from the chlorine costs at least 0.71 eV in a crude point-charge estimate. If these jumps start from the same 1 eV barrier and half the cost is added at the barrier top, the total escape rate is about \(5\times10^{-5}\) of \(4k\), so the pair reorients many times before it separates. The ratio depends exponentially on both assumptions: a cost half as large raises it to about \(10^{-2}\).

Conduction is a more practical obstacle. It adds a loss \(\sigma/(\epsilon_0\omega)\), which equals the peak dipole loss \(\Delta\varepsilon/2\) when

\[
\sigma=\epsilon_0\,(4k)\,\frac{\Delta\varepsilon}{2}\approx1.7\times10^{-14}\ \mathrm{S/cm}.
\]

The peak is lost well before that. With \(x=\omega\tau\), and \(s\) the conductivity in units of this value, the total loss is \(\Delta\varepsilon\,[x/(1+x^2)+s/(2x)]\). Its slope vanishes only where \(s=2x^2(1-x^2)/(1+x^2)^2\), and the right side never exceeds \(1/4\). Above about \(4\times10^{-15}\ \mathrm{S/cm}\) at 400 K the total loss therefore has no maximum, and the dipole part must be found by subtracting the conduction. The relaxation could then still be sought through stress, and in this model the rank-two time found there is also the missing dielectric time. Conduction is not avoided altogether, because zinc sulfide is piezoelectric: the shear \(xy\) that couples to the pairs also produces a field along \(z\) unless the crystal is short-circuited, and the carriers that screen this field add a mechanical loss. With rough values of 0.15 C/m² for the piezoelectric constant and 46 GPa for the shear modulus, this loss is about \(9\times10^{-5}\) at \(\omega=4k\) for \(10^{-13}\ \mathrm{S/cm}\), against a defect peak of about \(3\times10^{-5}\) if the strain anisotropy of the pair is 0.1. Most of the values of this example are in the numerical output below.

## Numbers as computed

```
INPUTS (rough, Cl-doped ZnS)
barrier = 1.00 eV; attempt frequency = 1.0e+13 1/s
temperature = 400 K; thermal energy = 0.03447 eV
lattice constant = 0.54 nm; permittivity = 8.3
pair density = 1.0e+18 cm^-3; Zn mass = 65.4 u
vacancy charge = -2 e; probe = 0.01 MV/cm
RELAXATION
k to each other direction = 2.5151 1/s
total leaving rate 3k = 7.5453 1/s
mean stay = 132.53 ms
relaxation rate, from eigenvalue = 10.0604 1/s
relaxation rate / k = 4.000000
relaxation time, ranks 1 and 2 = 99.40 ms
loss-peak frequency = 1.601 Hz
t = 20 ms: C1 = 0.81774, C2 = 0.81774, C3 = 0.91900
t = 50 ms: C1 = 0.60470, C2 = 0.60470, C3 = 0.82431
t = 100 ms: C1 = 0.36566, C2 = 0.36566, C3 = 0.71807
t = 200 ms: C1 = 0.13371, C2 = 0.13371, C3 = 0.61498
t = 400 ms: C1 = 0.01788, C2 = 0.01788, C3 = 0.56350
diffusion: rank-2 rate / rank-1 rate = 3.000
diffusion, same rank-1 time: rank-2 time = 33.13 ms
DIELECTRIC STEP
Zn-S bond = 0.2338 nm; moving dipole = 0.4677 e nm
step in relative permittivity = 0.0383
NEGLECTED EFFECTS
probe field: dipole energy / thermal energy = 0.0136
probe field: rates / k from 3.9821 to 4.0183
charged neighbour: distance = 6.20 nm
charged neighbour: field = 0.0451 MV/cm
charged neighbour: energy / thermal energy = 0.0612
charged neighbour: rates / k from 3.9218 to 4.0849
jump length = 0.3818 nm
tunnelling multiplies k by 1.00304
escape: smallest point-charge cost = 0.709 eV
escape: total escape rate / 4k = 5.30e-05
conductivity equal to peak dipole loss = 1.70e-14 S/cm
barrier 0.1 eV higher: time multiplied by 18.2
relaxation time at 300 K = 1575 s
```
